Why Charged Dislocations and Donors Give GaN Mobility a Maximum

**1. The result**

In n-type GaN with weakly charged dislocations whose charge stays fixed, the elastic-scattering mobility across the dislocation lines first rises with electron density n and then falls. It rises because added electrons shorten the range L of each line's potential. It falls because each added electron comes with an ionized donor. When scattering is mostly through small angles, and all electrons of one energy are given the same averaged relaxation rate, the maximum lies approximately where

D [1 + (3π²/8)(f/c)L] = n (ln β − 2), D = Nf/c.

Here N is the number of dislocations per area, f the filled fraction of sites spaced c apart along a line, and D the density of electrons trapped on lines. For wave number k, β = 4k²L², taken at energy 3kT. (In kT, k is Boltzmann's constant; elsewhere it is the wave number.) In the worked case below, two corrections pull in opposite directions. Solving for the full dependence on direction with the Born line rate puts the maximum about 30% lower in density than this condition does. Replacing the Born line rate by the classical one, which suits that case better (Section 8), brings it back to about the same density.

The assumptions are straight, parallel, randomly placed lines, each with its charge spread evenly along it; fixed f, as when a set number of deep traps stays filled; fully ionized donors and no other acceptors; a parabolic band of mass m; Boltzmann statistics; and linear screening. Neutrality then fixes the donor density:

N_I = n + D.

The current flows perpendicular to the lines. A straight, evenly charged line conserves the electron's momentum along itself, so it does not relax a current parallel to it.

**2. Screening sets the range of a line**

A filled line carries charge −ef/c per length and repels electrons with potential energy U. The electron density changes from n to n exp(−U/kT) ≈ n(1 − U/kT). The uniform donor charge D cancels the mean charge of the lines. With U = −e × (electric potential), Poisson's equation becomes

∇²U − U/L² = −(e²f/εc) δ(r), L² = εkT/(e²n),

where r is the position in the plane normal to the line and ε the static permittivity. Fourier transformation replaces ∇² by −q²:

U(q) = (e²f/εc)/(q² + L⁻²).

In real space this is

U(r) = A K0(r/L), A = e²f/(2πεc),

with K0 the modified Bessel function. More electrons leave the line charge unchanged but shorten its reach as L ∝ n^(−1/2).

**3. The line contribution alone**

Let k⊥ be the wave number normal to the line. Scattering through angle χ in the plane gives q² = 2k⊥²(1 − cos χ). Randomly placed lines add their rates. The golden rule, with the factor 1 − cos χ for momentum loss, gives

Γ_line = N (2π/ħ) ∫ d²k′/(2π)² |U(q)|² (1 − cos χ) δ(E − E′)
= [Nm/(2πħ³)] ∫₀^{2π} |U(q)|² (1 − cos χ) dχ,

because ∫k′dk′ δ(E − E′) = m/ħ².

Write q² + L⁻² = a − b cos χ, with a = 2k⊥² + L⁻² and b = 2k⊥². Start from

∫₀^{2π} dχ/(a − b cos χ) = 2π/(a² − b²)^(1/2).

Differentiating with respect to a gives the integral of 1/(a − b cos χ)² as 2πa/(a² − b²)^(3/2). Differentiating with respect to b gives the integral of cos χ/(a − b cos χ)² as 2πb/(a² − b²)^(3/2). Their difference is

2π(a − b)/(a² − b²)^(3/2) = 2π/[(a − b)^(1/2)(a + b)^(3/2)] = 2πL⁴/(1 + 4k⊥²L²)^(3/2).

Therefore

Γ_line = [N m e⁴f²L⁴/(ħ³ε²c²)] (1 + 4k⊥²L²)^(−3/2).

At one energy, electrons have different k⊥. Let u be the cosine of the angle between k and the lines, so k⊥² = k²(1 − u²). The current carries the normalized weight (3/4)(1 − u²)du. The average of the last factor in Γ_line is

F(β) = (3/4) ∫₋₁¹ (1 − u²) s^(−3/2) du, s = 1 + β − βu².

Two antiderivatives, which can be checked by differentiation, are needed:

∫s^(−3/2)du = u/[(1 + β)s^(1/2)],
∫u²s^(−3/2)du = u/(βs^(1/2)) − β^(−3/2) arcsin{u[β/(1 + β)]^(1/2)}.

At u = ±1, s = 1, and the arcsine equals ±arctan √β. Hence

F(β) = (3/2)[1/(1 + β) − 1/β + arctan(√β)/β^(3/2)].

For β ≫ 1, F → 3π/(4β^(3/2)) = 3π/(32k³L³), and the averaged rate becomes

Γ̄_line ≈ [m e⁴/(ħ³ε²k³)] × 3πNf²L/(32c²).

It is proportional to L, so the line-limited mobility grows as n^(1/2). The computed logarithmic slope at the low-density end is 0.51.

This step needs f to stay nearly fixed. If f ∝ n^p, then f²L ∝ n^(2p − 1/2), and the line rate no longer falls with n once p reaches 1/4.

This is a real restriction. Suppose the traps are only partly filled and in equilibrium with the band electrons. Then

kT ln[f/(1 − f)] + W = kT ln n + constant,

where W is the repulsion from the other electrons on the line. For even spacing d = c/f, summing their screened potentials gives W = −A ln(1 − e^(−d/L)). With the values of Section 6, p is about 0.5 near the peak, so the line rate grows with n and the rise is lost. The result therefore applies to lines whose available traps are deep enough to stay filled, not to lines that keep taking up electrons as n increases.

**4. The donor contribution alone**

A donor has the screened potential transform of magnitude (e²/ε)/(q² + L⁻²), now in three dimensions. With y = 1 − cos χ, q² = 2k²y and the golden rule gives

Γ_imp = [N_I m k/(2πħ³)] (e²/ε)² ∫₀² y dy/(2k²y + L⁻²)².

Substitute w = 2k²L²y, which runs from 0 to β. The integral becomes

[1/(4k⁴)] ∫₀^β w dw/(1 + w)² = [1/(4k⁴)][ln(1 + β) − β/(1 + β)],

so that

Γ_imp = [N_I m e⁴/(8πħ³ε²k³)] [ln(1 + β) − β/(1 + β)].

For β ≫ 1 the last bracket is ln β − 1. Screening weakens a donor only logarithmically, whereas the number of donors grows nearly in proportion to n once n is well above D. This is why screening wins for lines and loses for donors.

**5. Weighing the two together**

Rates are added at each energy, τ⁻¹ = Γ̄_line + Γ_imp, before averaging. The conductivity is the average of e²v_x²τ/kT over the occupied states. Using v_x² → 2E/(3m), a density of states ∝ E^(1/2), and x = E/kT,

μ = (e/m) ∫₀^∞ τ x^(3/2)e^(−x) dx / Γ(5/2),

where Γ(5/2) is the gamma function.

For β ≫ 1 both rates carry the same factor 1/k³. Apart from the slowly varying logarithm, μ is inversely proportional to

S(n) = 3πNf²L/(32c²) + N_I(ln β − 1)/(8π).

Since τ ∝ x^(3/2), the mobility integrand varies as x³e^(−x) and peaks at x = 3. That is why β is evaluated at 3kT.

Now use dL/dn = −L/(2n), dN_I/dn = 1 and d ln β/dn = −1/n. Setting dS/dn = 0 gives

−3πNf²L/(64c²n) + (ln β − 1)/(8π) − N_I/(8πn) = 0.

Multiply by 8πn and insert N_I = n + D:

(3π²/8)(Nf²/c²)L = n(ln β − 2) − D.

With Nf²/c² = D(f/c), this is the condition in Section 1. Its left side decreases with n; its right side increases while ln β > 3. Within that range there is at most one crossing, and it is a maximum of μ.

**6. A worked case**

Take round GaN-like values: m = 0.20 electron masses, ε = 9 vacuum permittivities, c = 0.52 nm, T = 300 K, N = 10¹⁴ m⁻² and f = 0.03. Then

D = 10¹⁴ × 0.03/(0.52 × 10⁻⁹) = 5.77 × 10²¹ m⁻³.

The closed condition gives n = 9.1 × 10²¹ m⁻³. There L = 35.86 nm/√0.908 = 37.6 nm, so (f/c)L = 2.17. The bracket is 1 + 3.70 × 2.17 = 9.0, of which 8.0 comes from line screening. The remaining 1 comes from the donors that compensate trapped electrons: their number stays fixed while their screening improves. Maximizing μ numerically, with the full rates and energy average, puts the peak at 8.9 × 10²¹ m⁻³.

The separate mobilities show how the balance changes. All are in m²/(V s).

At n = 2 × 10²¹ m⁻³: lines 1.59, donors 4.75, combined 1.19.
At n = 1 × 10²² m⁻³: lines 3.60, donors 2.90, combined 1.60.
At n = 2 × 10²³ m⁻³: lines 17.8, donors 0.40, combined 0.39.

Within the averaged-rate model, inverse mobilities measure the shares approximately, because the two rates have nearly the same energy dependence. At the lowest density, lines supply 0.631/(0.631 + 0.210), or 75%. At 10²² m⁻³ they supply about 45%, and at the highest density about 2%.

Full ionization is a fair assumption near the peak but not at the top of this range. For a donor about 30 meV deep with spin degeneracy 2, the ratio of neutral to ionized donors is 2(n/N_c)exp(30 meV/kT), with N_c the band density of states. At 2 × 10²³ m⁻³ this is 2 × 0.089 × 3.2 ≈ 0.57, so about a third of the donors are neutral, against about 2% near the peak. Neutral donors also scatter, so the high-density mobilities belong to the model, not to real GaN.

Two controls separate the causes. With the line range frozen at its peak value, μ was tested to fall throughout 2 × 10²¹ to 2 × 10²³ m⁻³. With the donor number frozen instead, μ was tested to rise throughout. Thus line screening is needed for the rise in this range, and donor addition for the fall. Even with the line range frozen, the closed condition without its line term, n(ln β − 2) = D, leaves a small rise from compensation below about 7 × 10²⁰ m⁻³, outside the range studied.

**7. What the angular average misses**

The averaged rate gives all electrons of one energy the same τ. In fact, those moving nearly parallel to the lines have small k⊥ and are scattered more often. Let v be the angular part of v_x and C the collision operator at fixed energy. The conductivity involves ⟨v, C⁻¹v⟩. For positive C and any trial function g,

2⟨v, g⟩ − ⟨g, Cg⟩ = ⟨v, C⁻¹v⟩ − ⟨g − C⁻¹v, C(g − C⁻¹v)⟩.

The last term is never positive, so the left side is a lower bound. The choice g = τv, with the best constant τ, gives the averaged-rate mobility.

To solve the full problem, note that line scattering turns k⊥ within its plane. It therefore multiplies each angular function of the current's symmetry by Γ_line(k⊥). Donor scattering instead gives the Legendre component of order l its own rate Γ_l, obtained by replacing 1 − cos χ with 1 − P_l(cos χ). The resulting coupled equations were solved for odd orders up to 25.

If every Γ_l is at least Γ₁, replacing all of them by Γ₁ lowers C and, by the same identity, raises the conductivity. This gives an upper bound using the local rate Γ₁ + Γ_line(k⊥). The inequality was tested for these orders at three densities.

At 2 × 10²¹ m⁻³ the lower bound, solution and upper bound are 1.19, 1.56 and 1.67 m²/(V s). At 2 × 10²³ m⁻³ they nearly coincide. Solving the angular problem thus weakens line resistance most where lines dominate: comparing the inverse mobilities of lines alone and donors alone, each solved separately, the line share falls from 75% to a little over 60% at the lowest density, and from 45% to about a third at 10²² m⁻³. These shares are only a guide, because in the solved problem the two inverse mobilities no longer add to the total. It moves the peak down to

n = 6.4 × 10²¹ m⁻³ (6.4 × 10¹⁵ cm⁻³),
μ = 1.84 m²/(V s) (18 400 cm²/(V s)).

The solved peak is 18% above its value at the lowest density, compared with 35% for the averaged rate.

**8. How far the line rate can be trusted**

The Born rate treats U as weak. When k⊥L ≫ 1 and the potential changes the wave's phase by much more than one radian, classical deflection provides a comparison. Measure distances in L. The trajectory then depends only on b/L and A/E⊥, where b is the impact parameter and E⊥ the energy of motion normal to the line. The transport width must therefore have the form

σ = 2∫₀^∞ (1 − cos Θ) db = L g(A/E⊥),

with Θ the deflection angle. The proportionality to L, and with it the n^(1/2) rise, survives at any strength of this linearly screened potential within classical mechanics.

For weak deflection, integrate U along a straight path. This selects zero wave number along the path:

∫U dz = ∫dq/(2π) cos(qb) 2πA/(q² + L⁻²) = πAL e^(−b/L).

The sideways momentum is −(1/v)d/db of this, or πA e^(−b/L)/v. Dividing by mv and using mv² = 2E⊥ gives Θ = πA e^(−b/L)/(2E⊥). Hence

σ ≈ 2∫₀^∞ (Θ²/2) db = (π²/8)(A/E⊥)²L.

Then N v σ reproduces Γ_line for k⊥L ≫ 1.

Beyond this limit the Born error has no fixed sign. At E⊥ = 2kT and f = 0.03, the classical width is 0.33L and the Born width 0.16L: Born theory gives about half the classical scattering. At f = 0.5, the Born width is 43.7L and the classical one 4.8L, so Born theory gives nine times too much.

Using the classical line rate in the solved equations for f = 0.03 leaves a maximum, at 9.0 × 10²¹ m⁻³ and 1.48 m²/(V s). As long as f is fixed, the peak survives this change of scattering theory, but its position and height shift. The worked case lies on the classical side: the phase gathered on a path through the line's centre is πAL/(ħv), about 13 radians for L = 45 nm and E⊥ = 2kT. The classical figures are therefore the better estimate for f = 0.03, and the Born peak of Section 7 overstates the mobility and understates the peak density.

The even line charge is another idealization. At f = 0.03 the trapped electrons are c/f = 17 nm apart, farther than the electron wavelength of about 10 nm at 3kT. Separate charges can therefore also change the momentum along the line. If the filled sites are random, their irregular part scatters like roughly D additional point charges. In the solved Born model this moves the peak to 7.5 × 10²¹ m⁻³ and lowers it to 1.47 m²/(V s). Evenly spaced charges have a smaller effect.

Linear screening is a separate limit. For randomly placed lines, the variance of their summed potential is

N∫U²d²r = 2πNA²L² ∫₀^∞ ρK0²(ρ)dρ = πNA²L²,

since the last integral is 1/2. The root-mean-square fluctuation is 0.57kT at the solved peak but 1.0kT at the lowest density. The low-density end of the rise is therefore an extrapolation. Even at the peak, linear screening is only approximate close to a line, where K0 grows without limit and U exceeds kT.

For f = 0.5 at that same peak density, the formula would give 0.57 × 0.5/0.03 ≈ 9.5kT. Linear screening has then failed, and large depleted regions or barriers must be considered. A large mobility collapse in heavily dislocated material cannot be assigned to the present mechanism from the shape of the curve alone.

**9. What remains at room temperature**

Phonons add a resistance that neither lines nor donors control. As a simple stand-in, add a constant relaxation rate corresponding to a chosen lattice mobility of 0.2 m²/(V s). Real polar-optical scattering is inelastic and depends on energy, so this estimates the flattening, not the true mobility. The chosen value is on the generous side for GaN at 300 K, and a lower one flattens the curve further.

With the Born line rate, the solved maximum then lies at 8.0 × 10²¹ m⁻³ with μ = 0.164 m²/(V s). It stands only 4% above the lowest-density value, while the fall to the highest density is still a factor of 1.4. In this weak-line case the donor side would remain easy to see at 300 K, but the dislocation side would be faint. The main mobility values are in the numerical output below.

Numbers as computed

```
Mass: 0.20 electron masses
Relative permittivity: 9.0
Site spacing: 0.52 nm; temperature: 300 K
Line density: 1.00e+14 m^-2; filled fraction: 0.030
Electrons trapped on lines: 5.769e+21 m^-3
Line energy A: 18.46 meV; A/kT: 0.714
Highest n / band density of states: 0.089
Mobilities below in m^2/(V s); L in nm; n in m^-3
n | L | line only | donors only | averaged rate | solved | upper bound
2.0e+21 | 80.18 | 1.585 | 4.753 | 1.188 | 1.563 | 1.668
5.0e+21 | 50.71 | 2.524 | 3.852 | 1.523 | 1.828 | 1.945
1.0e+22 | 35.86 | 3.598 | 2.902 | 1.604 | 1.788 | 1.879
2.0e+22 | 25.36 | 5.147 | 1.980 | 1.428 | 1.501 | 1.549
5.0e+22 | 16.04 | 8.330 | 1.079 | 0.955 | 0.965 | 0.977
2.0e+23 | 8.02 | 17.795 | 0.401 | 0.392 | 0.392 | 0.393
Line-only logarithmic slope at low n: 0.507
Peak n, closed condition: 9.077e+21 m^-3
Peak n, averaged rate: 8.942e+21 m^-3
Peak mobility, averaged rate: 1.608 m^2/(V s)
Peak n, solved: 6.382e+21 m^-3 = 6.382e+15 cm^-3
Peak mobility, solved: 1.844 m^2/(V s) = 18440 cm^2/(V s)
Solved peak / mobility at lowest n: 1.180
Solved peak / mobility at highest n: 4.698
Controls, averaged rate: mobility at highest n / at lowest n
  line screening frozen: 0.181
  donor number frozen: 4.386
  no dislocations: 0.022
Peak n, classical line scattering: 9.016e+21 m^-3
Peak mobility, classical lines: 1.478 m^2/(V s)
Classical peak / lowest-n value: 1.316
Classical / Born width at A/E=0.01: 1.0303
f=0.03, transverse E=2kT: width/L classical 0.327, Born 0.157, Born/classical 0.48
f=0.50, transverse E=2kT: width/L classical 4.787, Born 43.689, Born/classical 9.13
Rms line-potential fluctuation / kT at lowest n: 1.015
Rms line-potential fluctuation / kT at solved peak: 0.568
Chosen lattice mobility: 0.200 m^2/(V s)
Peak n with lattice rate: 7.954e+21 m^-3
Peak mobility with lattice rate: 0.1639 m^2/(V s)
  peak / lowest-n value: 1.0389
  peak / highest-n value: 1.4037
```
